Kohler's bound in the s–d model of nickel

QUESTION
A nickel contact metal is described by a two-band model at T ≪ Θ (Debye temperature). How does its electronic thermal resistivity W respond if (a) the impurities are removed, (b) the d density of states at the Fermi level μ doubles, (c) T doubles?

MODEL (all parameters assumed)
• Free s electrons carry the heat. The d electrons have zero velocity and serve as final states.
• Impurities scatter elastically and isotropically at rate r = r_s(1 + ν), where ν = N_d/N_s = 9 is the ratio of densities of states.
• Debye phonons in equilibrium scatter s to s through small angles, without umklapp, with strength p ∝ T³. Phonon s–d transitions are omitted.
• At the starting temperature T₀, r = 25 p₀, where p₀ = p(T₀).

THE BOUND
Let x = (ε − μ)/k_BT, w = 1/(4cosh²(x/2)) and δf ∝ w cosθ φ(x), with φ odd. The source is X = x, so ⟨φ,X⟩ = ∫w x φ dx. The collision operator P is symmetric and positive:

⟨φ,Pφ⟩ = r∫w φ² dx + (p/2)∬K(x,y)[φ(x) − φ(y)]² dx dy
K = (x−y)² / [8 cosh(x/2) cosh(y/2) |sinh((x−y)/2)|]

If Pψ = X, then 1/W = GT⟨ψ,X⟩, with G = N_s v²k_B²/3 and v the s-electron speed. Cauchy–Schwarz gives ⟨φ,X⟩² = ⟨φ,Pψ⟩² ≤ ⟨φ,Pφ⟩⟨ψ,X⟩, hence

GTW ≤ ⟨φ,Pφ⟩/⟨φ,X⟩², with equality at φ = ψ.

The minimum of a sum is at least the sum of the minima, so W ≥ W_imp + W_ph.

ENLARGING THE TRIAL SET
Take φ = c₁x + c₂tanh(x/2). Then ⟨φ,X⟩ = bc₁ + c₂ with b = π²/3, and ⟨φ,Pφ⟩ has the matrix elements

R₁₁ = rb + 5!ζ(5)p
R₁₂ = r + 4!ζ(3)p
R₂₂ = r/3 + 8p

Minimising over c₁ and c₂ gives

GTW = (R₁₁R₂₂ − R₁₂²)/(R₂₂b² − 2R₁₂b + R₁₁).

For phonons alone, φ = x gives GTW/p = 11.5; both functions give 7.70.

To compare with high temperature, weight each collision by 1 − cosθ = q²/2k_F². For T ≫ Θ and 2k_F ≥ q_D, the s–s phonon rate is p(Θ/T)²(q_D/k_F)²/4. Call the resulting resistivity W∞. With n s electrons per atom, (k_F/q_D)³ = n/2, so at low T

W_ph = C n^(2/3) (T/Θ)² W∞.

The larger set lowers C from 95.3 to 63.8.

PREDICTION BY REASONING
Below, W is the minimum over both functions, in units of p₀/(GT₀). The sum inequality holds within this set too. At the start W_imp = 3r/(π²p₀) = 7.60 and W_ph = 7.70.

(a) Down. Since W_ph ≤ W − W_imp, the fall is at least 7.60.

(b) Up. The rate r grows by the factor (1 + 2ν)/(1 + ν) = 1.90. The added impurity term raises W by at least 6.84. The phonon term is unchanged, so W grows by less than the factor 1.90.

(c) Up. The factor 1/T halves W_imp, while p/T ∝ T² quadruples W_ph. The new W is at least 34.6. The old W is at most 19.1, from the trial φ = x.

CALCULATION
Start: W = 16.3, above the sum W_imp + W_ph = 15.3.
(a) W = 7.70, a fall of 8.63.
(b) W = 23.7, a rise of 7.38, or a factor of 1.45.
(c) W = 35.3, a factor of 2.16.

All three results have the predicted sign and respect the bounds. In (a) the fall exceeds W_imp because impurities favour φ ∝ x and phonons favour another shape; with both present, one φ must serve both.